# The generalised 8-N rule and its use for five Zintl-type networks: test program

```python
"""Test of the generalised 8-N rule
    Ne/nA = 8 - AA + (nC/nA)*CC
Ne: valence electrons per cell; nA, nC: anions and cations per cell;
AA: A-A bond order per anion; CC: electrons per cation in C-C bonds
(or cation lone pairs). Bonds are found from coordinates; the filling is
tested by diagonalising nearest-neighbour sp Hamiltonians.
Energies are in eV and lengths in angstrom. Parameters are round model values.
For Zintl networks the cations donate electrons but carry no orbitals.
"""
from itertools import product
import numpy as np

BOND = 2.5
SS, SP, PPS, PPP = -1.4, 1.8, 3.5, -0.5
LEVELS = {"A": (-7.0, 0.0), "C": (-1.0, 5.0)}
VALENCE = {"Na": 1, "K": 1, "Ca": 2, "Ga": 3, "Tl": 3,
           "Si": 4, "Ge": 4, "Se": 6}


def hopping(u):
    """Two-centre sp matrix; u points from the row atom to the column atom."""
    t = np.zeros((4, 4))
    t[0, 0] = SS
    t[0, 1:] = SP * u
    t[1:, 0] = -SP * u
    t[1:, 1:] = PPP * np.eye(3) + (PPS - PPP) * np.outer(u, u)
    return t


def analyse(kinds, positions, lattice, mesh, filled, cc_scale=1.0):
    """Bands, bond counts, bond index and bond-orbital block edges."""
    pos = np.array(positions, float)
    lat = np.array(lattice, float).reshape(-1, 3)
    nd, nat = len(lat), len(kinds)
    links = {}
    for i, j in product(range(nat), repeat=2):
        for cell in product((-1, 0, 1), repeat=nd):
            vec = pos[j] + np.array(cell, float) @ lat - pos[i]
            dist = np.linalg.norm(vec)
            if 0.1 < dist < 1.05 * BOND:
                u = vec / dist
                scale = cc_scale if kinds[i] == kinds[j] == "C" else 1.0
                links[(i, j, cell)] = (u, scale * hopping(u))

    onsite = [np.diag([LEVELS[q][0]] + [LEVELS[q][1]] * 3) for q in kinds]
    hybrids, low, high = {}, [], []
    for i in range(nat):
        keys = [key for key in links if key[0] == i]
        raw = np.array([np.r_[0.5, np.sqrt(0.75) * links[key][0]]
                        for key in keys])
        left, _, right = np.linalg.svd(raw, full_matrices=True)
        for key, h in zip(keys, left @ right[:len(keys)]):
            hybrids[key] = h
        for lone in right[len(keys):]:
            low.append([(i, lone, (0,) * nd)])

    bonds = {"AA": 0, "AC": 0, "CC": 0}
    for key in links:
        i, j, cell = key
        partner = (j, i, tuple(-c for c in cell))
        if key > partner:
            continue
        bonds["".join(sorted(kinds[i] + kinds[j]))] += 1
        hi, hj = hybrids[key], hybrids[partner]
        v = hi @ links[key][1] @ hj
        pair = np.array([[hi @ onsite[i] @ hi, v],
                         [v, hj @ onsite[j] @ hj]])
        _, c = np.linalg.eigh(pair)
        for column, target in ((0, low), (1, high)):
            target.append([(i, c[0, column] * hi, (0,) * nd),
                           (j, c[1, column] * hj, cell)])

    def bloch_columns(orbitals, k):
        out = np.zeros((4 * nat, len(orbitals)), complex)
        for col, terms in enumerate(orbitals):
            for atom, coeff, cell in terms:
                phase = np.exp(-2j * np.pi * np.dot(k, cell))
                out[4 * atom:4 * atom + 4, col] += phase * coeff
        return out

    bands, density = [], np.zeros((4, 4), complex)
    top_low, bottom_high = -np.inf, np.inf
    kpoints = [np.array(n, float) / mesh
               for n in product(range(mesh), repeat=nd)]
    for k in kpoints:
        ham = np.zeros((4 * nat, 4 * nat), complex)
        for i in range(nat):
            ham[4 * i:4 * i + 4, 4 * i:4 * i + 4] += onsite[i]
        for (i, j, cell), (_, t) in links.items():
            phase = np.exp(2j * np.pi * np.dot(k, cell))
            ham[4 * i:4 * i + 4, 4 * j:4 * j + 4] += phase * t
        assert np.allclose(ham, ham.conj().T, atol=1e-11)
        energy, states = np.linalg.eigh(ham)
        bands.append(energy)
        occupied = states[:4, :filled]
        density += 2 * occupied @ occupied.conj().T / len(kpoints)
        p, q = bloch_columns(low, k), bloch_columns(high, k)
        top_low = max(top_low, np.linalg.eigvalsh(p.conj().T @ ham @ p)[-1])
        bottom_high = min(bottom_high,
                          np.linalg.eigvalsh(q.conj().T @ ham @ q)[0])
    bands = np.array(bands)
    index = 2 * np.trace(density).real - np.sum(np.abs(density) ** 2)
    return {"bands": bands, "bonds": bonds, "index": index,
            "low_count": len(low), "P_top": top_low, "Q_bottom": bottom_high}


def global_gap(bands, filled):
    return bands[:, filled].min() - bands[:, filled - 1].max()


# Geometries with equal bond lengths.
tetra_dirs = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
dia = BOND * tetra_dirs / np.sqrt(3)
diamond = ("AA", [np.zeros(3), dia[0]], [dia[0] - d for d in dia[1:]], 8)

ANGLE = 95.0
half = np.radians(ANGLE / 2)
chain = ("AA", [[0, 0, 0], [BOND * np.sin(half), BOND * np.cos(half), 0]],
         [[2 * BOND * np.sin(half), 0, 0]], 24)

azimuth = 2 * np.pi * np.arange(3) / 3
circle = np.c_[np.cos(azimuth), np.sin(azimuth), np.zeros(3)]
sin_polar = np.sqrt((1 - np.cos(np.radians(ANGLE))) / 1.5)
flat = BOND * sin_polar * circle
height = BOND * np.sqrt(1 - sin_polar ** 2)
layer = ("AA", [np.zeros(3), flat[0] + [0, 0, height]],
         [flat[0] - flat[1], flat[0] - flat[2]], 12)

tetrahedron = ("AAAA", BOND * tetra_dirs / np.sqrt(8), [], 1)

ring = BOND * np.sqrt(8) / 3 * circle
z_c, z_a = BOND / 2, BOND / 2 + BOND / 3
pair_layer = ("CCAA", [[0, 0, z_c], [0, 0, -z_c],
                       ring[0] + [0, 0, z_a], ring[0] - [0, 0, z_a]],
              [ring[0] - ring[1], ring[0] - ring[2]], 12)

cases = [("NaTl", {"Na": 2, "Tl": 2}, "Tl", diamond),
         ("CaSi", {"Ca": 2, "Si": 2}, "Si", chain),
         ("CaSi2", {"Ca": 1, "Si": 2}, "Si", layer),
         ("KGe", {"K": 4, "Ge": 4}, "Ge", tetrahedron),
         ("GaSe", {"Ga": 2, "Se": 2}, "Se", pair_layer)]

print(f"Bond length = {BOND:.2f} angstrom; chain/layer angle = {ANGLE:.0f} deg")
print(f"Hoppings ss, sp, pp-sigma, pp-pi = {SS}, {SP}, {PPS}, {PPP} eV")
print(f"Anion s, p levels = {LEVELS['A']} eV; cation = {LEVELS['C']} eV")

band_energy = {}
for name, composition, anion, geometry in cases:
    n_a = composition[anion]
    n_c = sum(composition.values()) - n_a
    electrons = sum(VALENCE[x] * n for x, n in composition.items())
    assert electrons % 2 == 0
    filled = electrons // 2
    result = analyse(*geometry, filled)
    bands, bonds = result["bands"], result["bonds"]
    aa, cc = 2 * bonds["AA"] / n_a, 2 * bonds["CC"] / n_c
    ratio = electrons / n_a
    assert abs(ratio - (8 - aa + n_c / n_a * cc)) < 1e-12
    assert result["low_count"] == filled

    valence, conduction = bands[:, filled - 1].max(), bands[:, filled].min()
    gap = global_gap(bands, filled)
    assert gap > 0.1
    # The variational bounds must enclose the computed gap edges.
    assert valence <= result["P_top"] + 1e-9
    assert conduction >= result["Q_bottom"] - 1e-9
    assert result["P_top"] < result["Q_bottom"]

    print(f"{name}: Ne = {electrons}, nA = {n_a}, nC = {n_c} per cell")
    print(f"  Ne/nA = {ratio:.0f}, AA = {aa:.0f}, CC = {cc:.0f}, "
          f"A-C bonds per cell = {bonds['AC']}")
    print(f"  valence top = {valence:.3f}, conduction bottom = "
          f"{conduction:.3f}, gap = {gap:.3f} eV")
    print(f"  P-block top = {result['P_top']:.3f}, "
          f"Q-block bottom = {result['Q_bottom']:.3f} eV")
    if name != "GaSe":
        choices = range(2 * n_a, 4 * n_a)
        best = max(choices, key=lambda n: global_gap(bands, n))
        spectral_aa = 8 - 2 * best / n_a
        assert abs(spectral_aa - aa) < 1e-12
        # Hybridisation makes the index deviate from an integer bond count.
        assert abs(result["index"] - aa) < 0.5
        print(f"  AA from widest gap = {spectral_aa:.0f}, "
              f"total bond index per anion = {result['index']:.3f}")
        band_energy[name] = 2 * bands[:, :filled].sum(axis=1).mean() / n_a

# Same count, one neighbour: a triply bonded diatomic unit.
dimer = analyse("AA", [[0, 0, 0], [0, 0, BOND]], [], 1, 5)
dimer_gap = global_gap(dimer["bands"], 5)
assert dimer_gap > 0.1
assert dimer["bonds"]["AA"] == 1
assert abs(dimer["index"] - 3) < 1e-9
print(f"Diatomic unit, 5 electrons per anion: neighbours = "
      f"{dimer['bonds']['AA']}, bond index = {dimer['index']:.3f}, "
      f"gap = {dimer_gap:.3f} eV")
print(f"Band energy per anion: layer = {band_energy['CaSi2']:.3f}, "
      f"tetrahedron = {band_energy['KGe']:.3f} eV")

# Removing cation-cation hopping must remove the gap of the GaSe network.
unpaired = analyse(*pair_layer, 9, cc_scale=0.0)
unpaired_gap = global_gap(unpaired["bands"], 9)
assert unpaired_gap < 1e-9
print(f"GaSe network without Ga-Ga hopping: band-edge difference = "
      f"{unpaired_gap:.3f} eV (zero or negative: no gap)")

# Strong coupling between separated blocks cannot change the level count.
rng = np.random.default_rng(7)
n_low, n_high, strength = 5, 7, 50.0
for _ in range(50):
    lower = np.diag(rng.uniform(-3, -1, n_low))
    upper = np.diag(rng.uniform(1, 3, n_high))
    coupling = strength * rng.normal(size=(n_low, n_high))
    levels = np.linalg.eigvalsh(np.block([[lower, coupling],
                                        [coupling.T, upper]]))
    assert np.sum(levels <= -1 + 1e-9) == n_low
    assert np.sum(levels >= 1 - 1e-9) == n_high
print(f"Block theorem: {n_low} lower and {n_high} upper levels kept in "
      f"50 trials, coupling scale = {strength:.0f} eV, block gap >= 2 eV")

print("ALL CHECKS PASSED")
```

Running it gives:

```
Bond length = 2.50 angstrom; chain/layer angle = 95 deg
Hoppings ss, sp, pp-sigma, pp-pi = -1.4, 1.8, 3.5, -0.5 eV
Anion s, p levels = (-7.0, 0.0) eV; cation = (-1.0, 5.0) eV
NaTl: Ne = 8, nA = 2, nC = 2 per cell
  Ne/nA = 4, AA = 4, CC = 0, A-C bonds per cell = 0
  valence top = -3.333, conduction bottom = -1.400, gap = 1.933 eV
  P-block top = -3.333, Q-block bottom = -1.400 eV
  AA from widest gap = 4, total bond index per anion = 3.598
CaSi: Ne = 12, nA = 2, nC = 2 per cell
  Ne/nA = 6, AA = 2, CC = 0, A-C bonds per cell = 0
  valence top = 1.000, conduction bottom = 3.349, gap = 2.349 eV
  P-block top = 1.000, Q-block bottom = 2.162 eV
  AA from widest gap = 2, total bond index per anion = 2.002
CaSi2: Ne = 10, nA = 2, nC = 1 per cell
  Ne/nA = 5, AA = 3, CC = 0, A-C bonds per cell = 0
  valence top = -1.015, conduction bottom = 2.849, gap = 3.863 eV
  P-block top = -1.015, Q-block bottom = 2.102 eV
  AA from widest gap = 3, total bond index per anion = 3.006
KGe: Ne = 20, nA = 4, nC = 4 per cell
  Ne/nA = 5, AA = 3, CC = 0, A-C bonds per cell = 0
  valence top = -1.500, conduction bottom = 2.500, gap = 4.000 eV
  P-block top = -1.500, Q-block bottom = 2.500 eV
  AA from widest gap = 3, total bond index per anion = 2.964
GaSe: Ne = 18, nA = 2, nC = 2 per cell
  Ne/nA = 9, AA = 0, CC = 1, A-C bonds per cell = 6
  valence top = 0.659, conduction bottom = 3.012, gap = 2.353 eV
  P-block top = 0.828, Q-block bottom = 2.786 eV
Diatomic unit, 5 electrons per anion: neighbours = 1, bond index = 3.000, gap = 1.000 eV
Band energy per anion: layer = -25.659, tetrahedron = -24.471 eV
GaSe network without Ga-Ga hopping: band-edge difference = -0.276 eV (zero or negative: no gap)
Block theorem: 5 lower and 7 upper levels kept in 50 trials, coupling scale = 50 eV, block gap >= 2 eV
ALL CHECKS PASSED
```
